# An Eley–Rideal constant above the collision rate

**Student:** Gas-phase hydrogen atoms strike H-covered Si(100) and carry off surface hydrogen as H₂. I have initial rates at two temperatures and want the rate constant at 300 K.

**Lecturer:** Conventions first. A is hydrogen bound to silicon, and B is the hydrogen atom arriving from the gas. The rate $r$ counts reactions per A site per second, $\theta$ is a fractional coverage, and gas and surface share the temperature $T$.  Your layer was prepared beforehand, so $\theta_A = 1$ and $r$ is the initial rate. Which laws are you comparing?

**Student:** These two:

$$r_{ER} = k_{ER}\,p_B\,\theta_A, \qquad r_{2} = k\,\theta_A\theta_B, \quad \theta_B = \frac{K_B p_B}{1+K_B p_B}.$$

In the first, B reacts on impact. In the second, B first binds to sites of its own, without competing with A, and stays in equilibrium with the gas.

**Lecturer:** Can a rise of the rate with pressure tell them apart?

**Student:** No. Both are proportional to $\theta_A$. At fixed $\theta_A$ the first has the slope $k_{ER}\theta_A$ in $p_B$, and the second has $k\theta_A K_B/(1+K_B p_B)^2$. Both slopes are positive. If I set $k_{ER} = kK_B$, then $r_{ER}/r_2 = 1 + K_B p_B$, so the laws coincide for $K_B p_B \ll 1$.

**Lecturer:** And the energies?

**Student:** With $k \propto e^{-E/RT}$ and $K_B \propto e^{-\Delta H_B/RT}$, the product gives $E_{ER} = E + \Delta H_B$. Here $\Delta H_B$ is the adsorption enthalpy, negative when heat is released. I take $E$ and $\Delta H_B$ as constant between 300 K and 600 K.

## The attempt, which is wrong

**Lecturer:** Put your calculation on the board under the label "wrong". Its final value is false, and we will find out why.

**Student:** Under protest. The readings are made up for this exercise. Each is the low-pressure slope $\kappa = \lim_{p_B\to 0} r/p_B$ at $\theta_A = 1$.

> **Wrong attempt**
>
> **(W1)** The slopes are $\kappa_1 =$ 1500 Pa⁻¹ s⁻¹ at $T_1 =$ 600 K and $\kappa_2 =$ 4000 Pa⁻¹ s⁻¹ at $T_2 =$ 500 K. Set $k_{ER} = kK_B = \kappa$ at both temperatures.
>
> **(W2)** The Arrhenius line through both points has
> $$E_{ER} = -R\,\frac{\ln(\kappa_1/\kappa_2)}{1/T_1 - 1/T_2},$$
> which is −24.5 kJ/mol.
>
> **(W3)** At $T_3 =$ 300 K the line gives
> $$k_{ER}(T_3) = \kappa_2 \exp\!\left[-\frac{E_{ER}}{R}\left(\frac1{T_3}-\frac1{T_2}\right)\right],$$
> which is 2.02 × 10⁵ Pa⁻¹ s⁻¹.
>
> **(W4)** A bound state collects B above the surface, so the collision rate sets no ceiling. Accept the value.

## The symptom

**Lecturer:** How many atoms reach one site?

**Student:** For an ideal gas with a Maxwell velocity distribution, the Hertz–Knudsen formula gives the flux. Dividing by pressure and by the areal density $N$ of A sites gives

$$Z = \frac{N_{\mathrm{Av}}}{N\sqrt{2\pi M R T}},$$

where $M$ is the molar mass of atomic hydrogen and $N_{\mathrm{Av}}$ is the Avogadro constant. I use an atomic mass of 1.008 amu and an assumed site density of 7 × 10¹⁴ cm⁻² on a flat model surface. At 300 K, $Z$ is 2.16 × 10⁴ Pa⁻¹ s⁻¹.

**Lecturer:** Now divide your constant by it.

**Student:** I get 9.35. That would be the number of reactions per arriving atom.

**Lecturer:** Each reaction consumes one arriving atom. At 10⁻⁴ Pa your law asks for 20.2 reactions per site per second, while 2.16 atoms arrive.

**Student:** But a site could draw atoms from its neighbours. Why should its own area limit it?

**Lecturer:** One site could. Now average over the whole layer. With $\theta_A = 1$ every site is a reacting site, and what one gains by such transfer another loses. The average supply remains $Zp_B$ per site.

**Student:** And the bound state? It stores atoms.

**Lecturer:** In a steady state the store does not change. Captures minus escapes then equal reactions. Captures cannot exceed arrivals and escapes cannot be negative, so

$$r \le Z p_B.$$

For reaction on impact the same bound follows at once, since an impact consumes at most one gas atom. Neither mechanism permits your value.

## The faulty line

**Student:** Then W4 is the faulty line. But the arithmetic in W2 and W3 is right, and both readings lie below their collision rates.

**Lecturer:** Yes. The ratios $\kappa/Z$ are 0.0980 at 600 K and 0.239 at 500 K. The readings pass the test and the extrapolated value fails it. By accepting that value, W4 discards the evidence that a premise in W1 has broken down.

**Student:** Which premise? I took the low-pressure limit, so $K_B p_B \ll 1$ holds.

**Lecturer:** The other one: that B stays in equilibrium with the gas while the reaction removes it. Write the balance without assuming that.

## The mended derivation

**Student:** I need a model for capture. I assume one B site per A site. Every atom striking an empty B site is captured, and every atom striking a filled one rebounds. A bound B escapes with rate constant $k_d$ or reacts with rate constant $k\theta_A$. In the steady state

$$Zp_B(1-\theta_B) = k_d\theta_B + k\theta_A\theta_B .$$

**Lecturer:** May you use a steady state when A is being consumed?

**Student:** At fixed $\theta_A$, $\theta_B$ relaxes at the rate $Zp_B + k_d + k\theta_A$. Reaction drains A at the relative rate $k\theta_B$. The second divided by the first is less than $\theta_B/\theta_A$, which tends to zero at low pressure with $\theta_A$ near 1. So B settles before the A layer changes appreciably.

**Lecturer:** Good. Solve it.

**Student:**

$$\theta_B = \frac{Zp_B}{Zp_B + k_d + k\theta_A}.$$

Without reaction this is the Langmuir isotherm with $K_B = Z/k_d$. In terms of $K_B$ the rate is

$$r = \frac{k\,\theta_A K_B p_B}{1 + K_B p_B + k\theta_A/k_d}.$$

**Lecturer:** Now read the conditions for equivalence from the denominator.

**Student:** There are two. The term $k\theta_A/k_d$ must be small for B to follow its own isotherm at low pressure, and $K_B p_B$ must be small for that isotherm to be linear. With both, $r = kK_B\,p_B\theta_A$, the Eley–Rideal form. I had checked the second condition and missed the first.

**Lecturer:** Lowering the pressure does not help with the first, because $p_B$ is absent from it. Take the low-pressure slope at $\theta_A = 1$.

**Student:** It is $\kappa = kK_B/(1+k/k_d)$. Since $k/k_d = kK_B/Z$,

$$\boxed{\frac{1}{\kappa} = \frac{1}{kK_B} + \frac{1}{Z}}$$

So $\kappa$ stays below $Z$ however large $kK_B$ becomes.

**Lecturer:** And what does that do to your identification $k_{ER} = kK_B$?

**Student:** It holds for $kK_B \ll Z$. Otherwise a fitted slope is $\kappa$, and the product $kK_B$ has to be recovered from it.

## The size of the error

**Lecturer:** Recover it from the same two readings.

**Student:** I use $kK_B = (1/\kappa - 1/Z)^{-1}$ at each temperature. That gives 1660 Pa⁻¹ s⁻¹ at 600 K and 5250 Pa⁻¹ s⁻¹ at 500 K. The Arrhenius line now goes through these values, and its energy is

$$E + \Delta H_B = -R\,\frac{\ln\left[(kK_B)_1/(kK_B)_2\right]}{1/T_1-1/T_2},$$

or −28.7 kJ/mol. My first fit gave −24.5 kJ/mol. Why was it closer to zero?

**Lecturer:** Differentiate $\ln\kappa$ with respect to $1/T$. With $P = \kappa/Z$ and $Z \propto T^{-1/2}$,

$$-R\,\frac{d\ln\kappa}{d(1/T)} = (1-P)(E+\Delta H_B) - P\,\frac{RT}{2}.$$

The slope of $\ln\kappa$ is a weighted mean of two energies. Here $E+\Delta H_B$ is more negative than $-RT/2$, so a larger $P$ pulls the mean towards zero. A straight line through $\ln\kappa$ ignores that change.

**Student:** At 300 K the corrected line gives $kK_B$ as 5.23 × 10⁵ Pa⁻¹ s⁻¹. That is even further above $Z$ than my rejected value!

**Lecturer:** It may be, because $kK_B$ is not the slope of the rate. It is the slope B would give if equilibrium with the gas survived the reaction. Put it into the boxed formula.

**Student:** Then $\kappa$ is 2.08 × 10⁴ Pa⁻¹ s⁻¹, and $\kappa/Z$ is 0.960. Side by side, in Pa⁻¹ s⁻¹:

| $T$ (K) | Wrong line, $k_{ER}$ | Ceiling, $Z$ | Mended, $\kappa$ |
|---|---|---|---|
| 600 | 1500 | 1.53 × 10⁴ | 1500 |
| 500 | 4000 | 1.68 × 10⁴ | 4000 |
| 300 | 2.02 × 10⁵ | 2.16 × 10⁴ | 2.08 × 10⁴ |

Both versions reproduce the readings. At 300 K the wrong one is too large by a factor of 9.73.

**Lecturer:** That factor belongs to the model, with its assumed site density and capture rule, and to the made-up readings.

**Student:** One last objection. Could I skip the formula and take whichever is smaller, $kK_B$ or $Z$?

**Lecturer:** Test that where the two are equal. In this model it happens at 424 K.

**Student:** There the boxed formula gives $\kappa = Z/2$, and my shortcut gives $Z$. It is wrong by a factor of 2.

**Lecturer:** So state the result with its conditions.

**Student:** For non-competing sites and B held at steady state, the dual-site law reduces to the Eley–Rideal form with $k_{ER} = kK_B$ and $E_{ER} = E+\Delta H_B$ when $K_Bp_B \ll 1$ and $k\theta_A \ll k_d$. On a fully covered surface, a fitted $k_{ER}$ above $Z$ is rejected under either mechanism.